# Phonon coupling and the energy-integrated transmission of one trap level: a numerical check

```python
# RESULT UNDER TEST: for one electron crossing one spinless level between
# wide-band contacts, the transmission T(E), summed over final phonon states,
# obeys   integral T(E) dE = 2 pi GL GR / (GL + GR)   for any phonon coupling
# that acts only through the occupation of the level.
# Symbols: GL, GR = left and right level widths; E = incident electron energy;
# g = Huang-Rhys factor; quantum = phonon energy; N = thermal phonon number.
# Oscillator coupling to the occupied level: sqrt(g)*quantum*(a + a^dagger).
# Scattering tests use energies in units of the phonon quantum.
# The worked example uses eV and angstrom.
import numpy as np
from scipy import constants as const
from scipy.special import expit
from scipy.stats import poisson, skellam


def oscillator(size, quantum, g):
    """Phonon energies, coupling operator and coordinate a + a^dagger."""
    root = np.sqrt(np.arange(1, size))
    coordinate = np.diag(root, 1) + np.diag(root, -1)
    return quantum*np.arange(size), np.sqrt(g)*quantum*coordinate, coordinate


def scatter(E, env, V, level, GL, GR, hop, start=0, shape=None):
    """Match waves on two semi-infinite chains (hopping -hop) to the level.
    Unknowns in each phonon channel: level, reflected, transmitted amplitude.
    shape multiplies the left tunnel amplitude by a phonon operator."""
    n = len(env)
    one = np.eye(n)
    left = np.sqrt(GL*hop/2)*(one if shape is None else shape)
    right = np.sqrt(GR*hop/2)
    kinetic = E[:, None] + env[start] - env[None, :]
    c = -kinetic/(2*hop)
    z = c + 1j*np.sqrt(1 - c**2 + 0j)
    z = np.where(np.abs(z) > 1 + 1e-12, 1/z, z)   # closed channels decay
    M = np.zeros((len(E), 3*n, 3*n), complex)
    M[:, :n, :n] = kinetic[:, :, None]*one - level*one - V
    M[:, :n, n:2*n] = -left[None]*z[:, None, :]
    M[:, :n, 2*n:] = -right*one*z[:, None, :]
    M[:, n:2*n, :n] = left
    M[:, n:2*n, n:2*n] = hop*one
    M[:, 2*n:, :n] = right*one
    M[:, 2*n:, 2*n:] = hop*one
    rhs = np.zeros((len(E), 3*n), complex)
    rhs[:, :n] = left[:, start]/z[:, start][:, None]
    rhs[:, n + start] = -hop
    wave = np.linalg.solve(M, rhs[..., None])[..., 0]
    flux = z.imag/z.imag[:, start][:, None]
    reflected = np.sum(np.abs(wave[:, n:2*n])**2*flux, axis=1)
    transmitted = np.sum(np.abs(wave[:, 2*n:])**2*flux, axis=1)
    return transmitted, reflected


def whole_axis(points, scale, centre):
    """Quadrature on the whole energy axis, E = centre + scale*tan(angle)."""
    angle = (np.arange(points) + 0.5)*np.pi/points - np.pi/2
    return centre + scale*np.tan(angle), scale*np.pi/points/np.cos(angle)**2


def narrow_line_area(env, V, level, weights, left_width, right_width):
    """Area of the resonant lines to leading order in width/quantum.
    Widths may depend on energy; off-resonant transmission is left out."""
    energy, states = np.linalg.eigh(np.diag(env) + V + level*np.eye(len(env)))
    overlap = states**2
    electron = energy[None, :] - env[:, None]
    wl, wr = left_width(electron), right_width(electron)
    out_l, out_r = np.sum(overlap*wl, axis=0), np.sum(overlap*wr, axis=0)
    total = out_l + out_r
    branch = np.divide(out_r, total, out=np.zeros_like(total), where=total > 0)
    return 2*np.pi*np.sum(weights[:, None]*overlap*wl*branch[None, :])


# ---- scattering tests, wide band ----
GL, GR, level, wide = 0.3, 0.5, 0.4, 1.0e5
G = GL + GR
rule = 2*np.pi*GL*GR/G
E, dE = whole_axis(400, 3.0, level)
areas = {}
for g in (0.0, 0.5, 2.0):
    env, V, X = oscillator(24, 1.0, g)
    T, R = scatter(E, env, V, level, GL, GR, wide)
    assert np.max(np.abs(T + R - 1)) < 1e-7
    areas[g] = np.sum(T*dE)
    assert abs(areas[g]/rule - 1) < 1e-4   # finite band: order G/wide
    near = np.abs(E - level) < 5
    count = np.arange(60)
    centre = level - g + count
    lines = poisson.pmf(count, g)*G/((E[near, None] - centre)**2 + G**2/4)
    assert np.max(np.abs(T[near] - GL*GR/G*lines.sum(axis=1))) < 1e-3

rng = np.random.default_rng(4)
env_r = np.sort(rng.uniform(0, 4, 12))
V_r = rng.normal(size=(12, 12))
V_r = 0.4*(V_r + V_r.T)
T, R = scatter(E, env_r, V_r, level, GL, GR, wide, start=3)
area_random = np.sum(T*dE)
assert abs(area_random/rule - 1) < 1e-4

# The rule must fail for the non-unitary factor 1 + 0.5*(a + a^dagger) in the
# left tunnel amplitude. A unitary phonon factor would leave the rule intact.
env, V, X = oscillator(24, 1.0, 1.0)
T, R = scatter(E, env, V, level, GL, GR, wide, shape=np.eye(24) + 0.5*X)
assert np.max(np.abs(T + R - 1)) < 1e-7
area_modulated = np.sum(T*dE)
assert abs(area_modulated/rule - 1) > 0.03

# The rule must fail for a narrow band; this also tests the narrow-line area.
hop, gl, gr = 1.5, 0.02, 0.03
grid = (np.arange(4000) + 0.5)*4*hop/4000 - 2*hop
narrow = {}
for g in (0.0, 2.0):
    env, V, X = oscillator(20, 1.0, g)
    narrow[g] = sum(np.sum(scatter(part, env, V, level, gl, gr, hop)[0])
                    for part in np.split(grid, 16))*4*hop/4000
    ground = np.zeros(20)
    ground[0] = 1

    def band(e):
        return np.sqrt(np.maximum(1 - (e/(2*hop))**2, 0))
    estimate = narrow_line_area(env, V, level, ground,
                                lambda e: gl*band(e), lambda e: gr*band(e))
    # Omitted terms are of relative order (gl + gr)/quantum = 0.05.
    assert abs(estimate/narrow[g] - 1) < 0.05
assert abs(narrow[2.0]/narrow[0.0] - 1) > 0.05

# ---- worked example: shallow trap in a hafnia-like film, metal gates ----
HARTREE = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0]*1e10
film, trap, bias, kelvin = 40.0, 16.0, 1.0, 300.0
level, depth, mass, prefactor = 0.20, 1.5, 0.15, 1.0
quantum, g = 0.05, 4.0
kT = const.k*kelvin/const.e
N = 1/np.expm1(quantum/kT)
tilt = bias/film
nodes, node_weights = np.polynomial.legendre.leggauss(24)


def barrier_factor(start, stop, energy, slope):
    """Semiclassical exp(-2 * integral of kappa) between two positions."""
    x = start + (stop - start)*(nodes + 1)/2
    edge = level + depth - slope*(x - trap)
    height = np.maximum(edge - np.asarray(energy)[..., None], 0)/HARTREE
    kappa = np.sqrt(2*mass*height)
    return np.exp(-(stop - start)/BOHR*np.sum(node_weights*kappa, axis=-1))


def left_width(energy, slope=0.0):
    return prefactor*barrier_factor(0.0, trap, energy, slope)


def right_width(energy, slope=0.0):
    return prefactor*barrier_factor(trap, film, energy, slope)


low, high = depth - tilt*(film - trap), depth
action = (4*np.sqrt(2*mass/HARTREE)/(3*tilt*BOHR)*(high**1.5 - low**1.5))
assert abs(np.log(right_width(level, tilt)/prefactor) + action) < 1e-8

GL, GR = float(left_width(level)), float(right_width(level))
G = GL + GR
rule_film = 2*np.pi*GL*GR/G
env, V, X = oscillator(60, quantum, g)
thermal = np.exp(-env/kT)
thermal /= thermal.sum()
energy, states = np.linalg.eigh(np.diag(env) + V + level*np.eye(60))
overlap = states**2


def film_transmission(E):
    total = np.zeros(len(E))
    for i in np.flatnonzero(thermal > 1e-12):
        square = (E[:, None] + env[i] - energy)**2 + G**2/4
        total += thermal[i]*((1/square) @ overlap[i])
    return GL*GR*total


E, dE = whole_axis(60000, 0.3, level)
T_film = film_transmission(E)
area_film = np.sum(T_film*dE)
assert abs(area_film/rule_film - 1) < 1e-5
ell = np.arange(-30, 60)
P = skellam.pmf(ell, g*(N + 1), g*N)
line_energy = level - g*quantum + ell*quantum
probe = level + np.array([-0.1, -0.033, 0.0, 0.0002, 0.1])
closed = GL*GR*np.sum(P/((probe[:, None] - line_energy)**2 + G**2/4), axis=1)
assert np.allclose(film_transmission(probe), closed, rtol=1e-5)
joint = thermal[:, None]*overlap
incident = energy[None, :] - env[:, None]
spread = np.sqrt(np.sum(joint*(incident - level)**2))
assert abs(np.sum(joint*incident) - level) < 1e-8
assert abs(spread/(quantum*np.sqrt(g*(2*N + 1))) - 1) < 1e-6

two = np.array([level, level + 0.1])
T_bare = GL*GR/((two - level)**2 + G**2/4)
T_coupled = film_transmission(two)
assert T_coupled[0] < T_bare[0] and T_coupled[1] > T_bare[1]
amp_per_eV = const.e**2/const.h
current = area_film*amp_per_eV

# ---- sizes of neglected effects ----
area_energy = narrow_line_area(env, V, level, thermal, left_width, right_width)
GLt, GRt = float(left_width(level, tilt)), float(right_width(level, tilt))
rule_tilt = 2*np.pi*GLt*GRt/(GLt + GRt)
area_tilt = narrow_line_area(env, V, level, thermal,
                             lambda e: left_width(e, tilt),
                             lambda e: right_width(e, tilt))
unsupplied = np.sum(joint*expit((incident - bias/2)/kT))
filled_right = expit(-(incident + bias/2)/kT)
blocked = np.sum(joint.sum(axis=0)*np.sum(overlap*filled_right, axis=0))
# Two spins, double occupation forbidden, left states full, right states empty.
rates = np.array([[-2*GL, GR, GR], [GL, -GR, 0], [GL, 0, -GR]])/G
system = np.vstack([rates, np.ones(3)])
occupation = np.linalg.lstsq(system, np.array([0, 0, 0, 1.0]), rcond=None)[0]
spin_ratio = GR*(occupation[1] + occupation[2])/(GL*GR/G)
# Direct tunnelling: both spins, cold contacts, same mass along the film.
Ez = np.linspace(bias/2 - 4, bias/2, 4001)
supply = np.minimum(bias/2 - Ez, bias)/HARTREE
integrand = supply*barrier_factor(0.0, film, Ez, tilt)
density = 2*mass/(2*np.pi)**2*np.sum(
    (integrand[1:] + integrand[:-1])/2*np.diff(Ez))/HARTREE
au_current = const.e*HARTREE*const.e/const.hbar
direct = density*au_current*1e6/BOHR**2

print("TESTS (energies in phonon quanta)")
print(f"rule for widths 0.3 and 0.5: {rule:.6f}")
for g_test, value in areas.items():
    print(f"scattering area, g = {g_test:.1f}: {value:.6f}")
print(f"scattering area, random environment: {area_random:.6f}")
print(f"area, modulated tunnelling / rule: {area_modulated/rule:.3f}")
print(f"narrow band, area g=2 / area g=0: {narrow[2.0]/narrow[0.0]:.3f}")
print("EXAMPLE INPUTS")
print(f"film {film:.0f} angstrom, trap at {trap:.0f} angstrom from left")
print(f"bias {bias:.1f} V, field {tilt*100:.2f} MV/cm, T {kelvin:.0f} K")
print(f"level {level:.2f} eV above mid-bias, depth {depth:.1f} eV")
print(f"mass {mass:.2f} electron masses, prefactor {prefactor:.1f} eV")
print(f"phonon quantum {quantum:.2f} eV, g {g:.1f}, N {N:.4f}")
print("EXAMPLE RESULTS")
print(f"left width {GL:.4e} eV, right width {GR:.4e} eV")
print(f"dwell time, both contacts empty {const.hbar/(G*const.e)*1e12:.3f} ps")
print(f"area from rule {rule_film:.5e} eV")
print(f"area with phonons, quadrature {area_film:.5e} eV")
print(f"area with phonons {area_film/HARTREE:.4e} hartree")
print(f"constant-width current, all energies supplied {current*1e9:.3f} nA")
print(f"relaxation energy {g*quantum:.2f} eV, line spread {spread:.4f} eV")
for number in (0, 2, 4, 6, 8):
    k = np.flatnonzero(ell == number)[0]
    print(f"line {number}: energy {line_energy[k]:.2f} eV, weight {P[k]:.4f}")
print(f"sum of line weights {P.sum():.6f}")
for e, b, c in zip(two, T_bare, T_coupled):
    print(f"T at {e:.2f} eV: no phonons {b:.3e}, phonons {c:.3e}")
print("NEGLECTED EFFECTS")
print(f"energy-dependent widths, resonant area / rule: {area_energy/rule_film:.3f}")
print(f"tilted barrier, left width {GLt:.3e} eV, right {GRt:.3e} eV")
print(f"tilted barrier, rule / flat rule: {rule_tilt/rule_film:.3f}")
print(f"tilt and energy dependence, resonant area / tilted rule: "
      f"{area_tilt/rule_tilt:.3f}")
print(f"area at incident energies left unfilled: {100*unsupplied:.2f} %")
print(f"exits into filled right states, constant widths, no phonon relaxation: {100*blocked:.2f} %")
print(f"two spins, strong repulsion, flat barrier, current ratio: {spin_ratio:.3f}")
print(f"direct tunnelling through 1e6 angstrom^2: {direct*1e9:.3e} nA")
print("success")
```

Running it gives:

```
TESTS (energies in phonon quanta)
rule for widths 0.3 and 0.5: 1.178097
scattering area, g = 0.0: 1.178100
scattering area, g = 0.5: 1.178100
scattering area, g = 2.0: 1.178100
scattering area, random environment: 1.178100
area, modulated tunnelling / rule: 1.151
narrow band, area g=2 / area g=0: 0.869
EXAMPLE INPUTS
film 40 angstrom, trap at 16 angstrom from left
bias 1.0 V, field 2.50 MV/cm, T 300 K
level 0.20 eV above mid-bias, depth 1.5 eV
mass 0.15 electron masses, prefactor 1.0 eV
phonon quantum 0.05 eV, g 4.0, N 0.1690
EXAMPLE RESULTS
left width 4.1951e-04 eV, right width 8.5924e-06 eV
dwell time, both contacts empty 1.538 ps
area from rule 5.29041e-05 eV
area with phonons, quadrature 5.29041e-05 eV
area with phonons 1.9442e-06 hartree
constant-width current, all energies supplied 2.050 nA
relaxation energy 0.20 eV, line spread 0.1157 eV
line 0: energy 0.00 eV, weight 0.0366
line 2: energy 0.10 eV, weight 0.1332
line 4: energy 0.20 eV, weight 0.1724
line 6: energy 0.30 eV, weight 0.1068
line 8: energy 0.40 eV, weight 0.0379
sum of line weights 1.000000
T at 0.20 eV: no phonons 7.867e-02, phonons 1.356e-02
T at 0.30 eV: no phonons 3.605e-07, phonons 8.401e-03
NEGLECTED EFFECTS
energy-dependent widths, resonant area / rule: 0.899
tilted barrier, left width 2.551e-04 eV, right 3.026e-05 eV
tilted barrier, rule / flat rule: 3.213
tilt and energy dependence, resonant area / tilted rule: 0.860
area at incident energies left unfilled: 1.30 %
exits into filled right states, constant widths, no phonon relaxation: 20.55 %
two spins, strong repulsion, flat barrier, current ratio: 1.010
direct tunnelling through 1e6 angstrom^2: 3.293e-01 nA
success
```
